# Tunnelling through piecewise-linear barriers: scaled Airy functions versus constant slices: verification in Python

```python
"""Transmission through piecewise-linear barriers with scaled Airy functions.

Result under test: one Airy matrix per linear segment gives the exact ln T, and
replacing segments by flat slices of midpoint height changes ln T by
   -(c/6) * sum_j slope_j * h_j^2 * Re[G(right end) - G(left end)]_j + O(h^4),
even when a classical turning point lies inside a segment.
Symbols: energies in eV, lengths in nm, masses in free-electron masses;
c = 2 m0/hbar^2; h = slice width; state = (psi, psi'/mass);
G = 1/(flux/value of the wave outgoing right - same of the wave outgoing left).
A piece is (width, V at left end, V at right end, mass).
Leads are (V left, mass left, V right, mass right).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import ai_zeros, airy, airye

C = 2 * sc.m_e * sc.e * 1e-18 / sc.hbar**2


def scaled_airy(xi):
    """Ai, Ai', Bi, Bi' with exponentials removed for positive argument."""
    return airye(xi) if xi > 0 else airy(xi)


def exponent_difference(a, b, a_minus_b):
    """zeta(a)-zeta(b), zeta = (2/3) xi^(3/2) for xi > 0 and zero otherwise."""
    if a > 0 and b > 0:
        return 2 / 3 * a_minus_b * (a * a + a * b + b * b) / (a**1.5 + b**1.5)
    return 2 / 3 * (max(a, 0.0)**1.5 - max(b, 0.0)**1.5)


def linear_matrix(shift, v_from, v_to, mass, energy):
    """Matrix over a signed distance; true matrix = exp(log) * returned one."""
    g = np.cbrt(C * mass * (v_to - v_from) / shift)
    b = C * mass * (v_from - energy) / g**2
    a = C * mass * (v_to - energy) / g**2
    d = exponent_difference(a, b, g * shift)
    p, q = np.exp(-d - abs(d)), np.exp(d - abs(d))
    ai_a, dai_a, bi_a, dbi_a = scaled_airy(a)
    ai_b, dai_b, bi_b, dbi_b = scaled_airy(b)
    m11 = ai_a * dbi_b * p - bi_a * dai_b * q
    m12 = (bi_a * ai_b * q - ai_a * bi_b * p) * mass / g
    m21 = (dai_a * dbi_b * p - dbi_a * dai_b * q) * g / mass
    m22 = dbi_a * ai_b * q - dai_a * bi_b * p
    return np.pi * np.array([[m11, m12], [m21, m22]]), abs(d)


def flat_matrix(shift, height, mass, energy):
    """Same for constant potential; regular when energy equals height."""
    k2 = C * mass * (height - energy)
    k, log = np.sqrt(abs(k2)), 0.0
    if k2 > 0:
        log = k * abs(shift)
        cosine = (1 + np.exp(-2 * log)) / 2
        sine = -np.sign(shift) * np.expm1(-2 * log) / (2 * k)
    elif k2 < 0:
        cosine, sine = np.cos(k * shift), np.sin(k * shift) / k
    else:
        cosine, sine = 1.0, shift
    return np.array([[cosine, mass * sine], [k2 * sine / mass, cosine]]), log


def carry(pieces, state, energy, direction):
    """Carry a state through all pieces; list of (normalized state, log size)."""
    state, total = np.array(state, dtype=complex), 0.0
    history = [(state, total)]
    for width, v_left, v_right, mass in pieces[::direction]:
        ends = (v_left, v_right)[::direction]
        if v_left == v_right:
            matrix, log = flat_matrix(direction * width, v_left, mass, energy)
        else:
            matrix, log = linear_matrix(direction * width, *ends, mass, energy)
        state = matrix @ state
        size = np.abs(state).max()
        state = state / size
        total += log + np.log(size)
        history.append((state, total))
    return history


def lead_q(energy, leads):
    v_l, m_l, v_r, m_r = leads
    return (np.sqrt(C * (energy - v_l) / m_l), np.sqrt(C * (energy - v_r) / m_r))


def log_t(pieces, energy, leads):
    q_l, q_r = lead_q(energy, leads)
    (psi, flux), log = carry(pieces, [1, 1j * q_r], energy, -1)[-1]
    incident = (psi + flux / (1j * q_l)) / 2
    return np.log(q_r / q_l) - 2 * (np.log(abs(incident)) + log)


def log_t_by_ode(pieces, energy, leads):
    """Independent road: integrate the differential equation numerically."""
    q_l, q_r = lead_q(energy, leads)
    y = np.array([1, 1j * q_r], dtype=complex)
    for width, v_left, v_right, mass in pieces[::-1]:
        def slope(x, s, w=width, v0=v_left, v1=v_right, m=mass):
            return np.array([m * s[1], C * (v0 + (v1 - v0) * x / w - energy) * s[0]])
        run = solve_ivp(slope, (width, 0.0), y, method="DOP853",
                        rtol=1e-12, atol=1e-12)
        assert run.success
        y = run.y[:, -1]
    return np.log(q_r / q_l) - 2 * np.log(abs((y[0] + y[1] / (1j * q_l)) / 2))


def green(pieces, energy, leads):
    """G at every junction, from left to right."""
    q_l, q_r = lead_q(energy, leads)
    right_going = carry(pieces, [1, 1j * q_r], energy, -1)[::-1]
    left_going = carry(pieces, [1, -1j * q_l], energy, 1)
    return np.array([1 / (f[1] / f[0] - w[1] / w[0])
                     for (f, _), (w, _) in zip(right_going, left_going)])


def sliced(piece, count, sample=0.5):
    width, v0, v1, mass = piece
    heights = v0 + (v1 - v0) * (np.arange(count) + sample) / count
    return [(width / count, v, v, mass) for v in heights]


def predicted_error(pieces, counts, energy, leads):
    """Leading error of ln T; count zero marks a piece that is not sliced."""
    g_real = green(pieces, energy, leads).real
    total = 0.0
    for j, ((width, v0, v1, _), count) in enumerate(zip(pieces, counts)):
        if count:
            total -= (C / 6 * (v1 - v0) / width * (width / count)**2
                      * (g_real[j + 1] - g_real[j]))
    return total


# Rough typical Si/SiO2 injection parameters
barrier, field, thick = 3.1, 1.0, 6.0      # eV, eV/nm, nm
m_ox, m_si, energy = 0.42, 0.92, 0.1
oxide = (thick, barrier, barrier - field * thick, m_ox)
leads = (0.0, m_si, -field * thick, m_si)
phi = barrier - energy
x_turn = phi / field
airy_length = 1 / np.cbrt(C * m_ox * field)
print(f"barrier {barrier} eV, oxide {thick} nm, field {field*10:.0f} MV/cm, "
      f"voltage {field*thick:.1f} V")
print(f"oxide mass {m_ox}, lead mass {m_si}, electron energy {energy} eV")
print(f"c = {C:.4f} 1/(eV nm^2); Airy length {airy_length:.4f} nm; "
      f"turning point {x_turn:.2f} nm")

# Airy transmission against direct integration
exact = log_t([oxide], energy, leads)
ode = log_t_by_ode([oxide], energy, leads)
assert abs(exact - ode) < 1e-8
print(f"Airy: ln T = {exact:.8f}, T = {np.exp(exact):.5e}")
print(f"direct integration: ln T = {ode:.8f}")
stack = [(1.5, 3.1, 2.3, 0.42), (2.0, 1.2, 1.6, 0.20),
         (1.0, 0.2, 0.9, 0.30), (1.2, 1.4, -0.6, 0.42)]
stack_leads = (0.0, 0.92, -0.8, 0.50)
stack_airy = log_t(stack, 0.5, stack_leads)
assert abs(stack_airy - log_t_by_ode(stack, 0.5, stack_leads)) < 1e-8
print(f"four-piece stack at 0.5 eV: ln T = {stack_airy:.6f}")

# Weak field and thick barrier, where plain Bi overflows
weak = 0.01
thick_piece = (100.0, barrier, barrier - weak * 100, m_ox)
thick_leads = (0.0, m_si, -weak * 100, m_si)
xi_weak = C * m_ox * phi / np.cbrt(C * m_ox * weak)**2
assert not np.isfinite(airy(xi_weak)[2])
thick_airy = log_t([thick_piece], energy, thick_leads)
thick_ode = log_t_by_ode([thick_piece], energy, thick_leads)
assert abs(thick_airy - thick_ode) < 1e-6
print(f"100 nm at {weak*10:.1f} MV/cm: Airy argument {xi_weak:.1f}, "
      f"plain Bi = {airy(xi_weak)[2]}, ln T = {thick_airy:.5f}")

# Thick-barrier formula
q_l = lead_q(energy, leads)[0]
p_l = np.sqrt(C * phi / m_ox)
exponent = 4 / 3 * np.sqrt(C * m_ox) * phi**1.5 / field
prefactor = 4 * q_l * p_l / (q_l**2 + p_l**2)
approx = prefactor * np.exp(-exponent)
assert abs(approx / np.exp(exact) - 1) < 0.12
print(f"thick-barrier formula: exponent {exponent:.4f}, prefactor "
      f"{prefactor:.4f}, T = {approx:.4e}")

# Slices over the whole oxide; an odd count puts one slice at the energy itself
print("slices | midpoint error of ln T | predicted | left-edge error")
mid, law, edge = {}, {}, {}
for n in (15, 30, 60, 61, 120, 240, 480):
    mid[n] = log_t(sliced(oxide, n), energy, leads) - exact
    law[n] = predicted_error([oxide], [n], energy, leads)
    edge[n] = log_t(sliced(oxide, n, 0.0), energy, leads) - exact
    print(f"{n:4d} | {mid[n]:+.4e} | {law[n]:+.4e} | {edge[n]:+.4e}")
remainder_order = np.log2(abs((mid[240] - law[240]) / (mid[480] - law[480])))
mid_order = np.log2(abs(mid[240] / mid[480]))
edge_order = np.log2(abs(edge[240] / edge[480]))
assert abs(mid_order - 2) < 0.1 and abs(edge_order - 1) < 0.1
assert abs(remainder_order - 4) < 0.5
lift = field * thick / 480 / 2
lifted = (thick, barrier + lift, barrier - field * thick + lift, m_ox)
assert abs((log_t([lifted], energy, leads) - exact) / edge[480] - 1) < 0.01
print(f"orders: midpoint {mid_order:.3f}, left edge {edge_order:.3f}, "
      f"remainder of law {remainder_order:.3f}")
needed = int(np.ceil(480 * np.sqrt(abs(law[480]) / 1e-6)))
at_needed = log_t(sliced(oxide, needed), energy, leads) - exact
assert abs(abs(at_needed) / 1e-6 - 1) < 0.05
print(f"slices for 1e-6 error: {needed}, error found {at_needed:+.3e}")

# Local errors: only one 1 nm window is sliced, the rest stays linear
windows = [(1.0, barrier - field * j, barrier - field * (j + 1), m_ox)
           for j in range(6)]
assert abs(log_t(windows, energy, leads) - exact) < 1e-10
natural = C / 6 * field * 0.025**2 * m_ox * airy_length
print("window (nm), slices of 0.025 nm | error of ln T | predicted")
local = []
for j in range(6):
    trial = windows[:j] + sliced(windows[j], 40) + windows[j + 1:]
    found = log_t(trial, energy, leads) - exact
    guess = predicted_error(windows, [40 * (i == j) for i in range(6)],
                            energy, leads)
    assert abs(found - guess) < 0.02 * natural
    local.append(found)
    print(f"{j}-{j+1} | {found:+.4e} | {guess:+.4e}")
assert np.argmax(np.abs(local)) in (2, 3) and local[2] * local[3] < 0
assert abs(sum(local) - mid[240]) < 0.02 * natural

# Re G has its largest size at the turning point when reflection is weak
fine = [(0.05, barrier - field * 0.05 * j, barrier - field * 0.05 * (j + 1), m_ox)
        for j in range(120)]
peak = 0.05 * np.argmax(np.abs(green(fine, energy, leads).real))
assert abs(peak - x_turn) < 0.15
eps = 1e-3
product = [airy(s)[0] * airy(s)[2] for s in (-eps, 0.0, eps)]
assert abs(product[2] - product[0]) / (2 * eps) < 1e-6
assert product[0] + product[2] < 2 * product[1]
print(f"largest |Re G| at {peak:.2f} nm (grid 0.05 nm)")

# Energies that bring the turning point to the barrier corner
print("energy (eV) | T | error with 240 slices | predicted")
for e in (1.5, 2.9, 3.1, 3.3):
    reference = log_t([oxide], e, leads)
    found = log_t(sliced(oxide, 240), e, leads) - reference
    guess = predicted_error([oxide], [240], e, leads)
    assert abs(found - guess) < 0.02 * natural
    print(f"{e:.1f} | {np.exp(reference):.4e} | {found:+.4e} | {guess:+.4e}")

# Sizes of neglected effects, as factors on T
print("neglected effects, factor on T unless stated:")


def factor(pieces, e=energy, ends=leads):
    return np.exp(log_t(pieces, e, ends) - exact)


eps_optical, eps_static, eps_si = 2.1, 3.9, 11.7
image = sc.e * 1e9 / (16 * np.pi * sc.epsilon_0 * eps_optical)


def image_pieces(count):
    x = np.concatenate([[0.0], np.geomspace(0.02, thick, count)])
    v = np.zeros_like(x)
    v[1:] = barrier - field * x[1:] - image / x[1:]
    v = np.where(x < 0.1, np.maximum(v, 0.0), v)
    return [(x[i + 1] - x[i], v[i], v[i + 1], m_ox) for i in range(count)]


image_factor = factor(image_pieces(800))
assert abs(image_factor / factor(image_pieces(400)) - 1) < 0.01
print(f"image force, perfectly conducting cathode, cut off at its band edge (optical permittivity {eps_optical}): "
      f"{image_factor:.2f}")
gap = 9.0
franz = quad(lambda u: 2 * np.sqrt(C * m_ox * u * (1 - u / gap)), 0, phi)[0] / field
print(f"two-band oxide, same mass, gap {gap} eV: {np.exp(exponent-franz):.2f}")
si_field = field * eps_static / eps_si
level = -ai_zeros(1)[0][0] * np.cbrt(si_field**2 / (C * m_si))
print(f"unscreened accumulation level {level:.3f} eV instead of {energy} eV: "
      f"{factor([oxide], level):.1f}")
kt = sc.k * 300 / sc.e
print(f"energy higher by kT at 300 K ({kt:.4f} eV): "
      f"{factor([oxide], energy + kt):.3f}")
m_t = 0.19
move = kt * (m_t / m_ox - 1)
side = (thick, barrier + move, barrier - field * thick + move, m_ox)
print(f"transverse energy kT added at fixed longitudinal energy, transverse mass {m_t}: {factor([side]):.3f}")
hump = sc.e * 1e16 / (eps_static * sc.epsilon_0) * 1e-9 * thick / 4
middle = barrier - field * thick / 2 + hump
charged = [(thick / 2, barrier, middle, m_ox),
           (thick / 2, middle, barrier - field * thick, m_ox)]
print(f"1e12 electrons/cm2 trapped at mid-oxide (+{hump:.4f} eV): "
      f"{factor(charged):.3f}")
other = (0.0, m_si, -field * thick, m_ox)
print(f"anode mass {m_ox} instead of {m_si}: {factor([oxide], energy, other):.3f}")
sweep = [log_t([(d, barrier, barrier - field * d, m_ox)], energy,
               (0.0, m_si, -field * d, m_si)) for d in np.linspace(6, 7, 41)]
print(f"interference, max/min of T for 6-7 nm at fixed field: "
      f"{np.exp(max(sweep)-min(sweep)):.4f}")
strength = 12.0
print(f"field over rough breakdown strength {strength} MV/cm: "
      f"{field*10/strength:.2f}")
print("all assertions hold")
```

Printed output:

```
barrier 3.1 eV, oxide 6.0 nm, field 10 MV/cm, voltage 6.0 V
oxide mass 0.42, lead mass 0.92, electron energy 0.1 eV
c = 26.2468 1/(eV nm^2); Airy length 0.4493 nm; turning point 3.00 nm
Airy: ln T = -23.74697173, T = 4.86207e-11
direct integration: ln T = -23.74697173
four-piece stack at 0.5 eV: ln T = -27.712181
100 nm at 0.1 MV/cm: Airy argument 143.8, plain Bi = nan, ln T = -1048.42383
thick-barrier formula: exponent 23.0030, prefactor 0.4860, T = 4.9729e-11
slices | midpoint error of ln T | predicted | left-edge error
  15 | +7.4066e-02 | +6.4935e-02 | -2.2737e+00
  30 | +1.6386e-02 | +1.6234e-02 | -1.1297e+00
  60 | +4.0638e-03 | +4.0585e-03 | -5.6764e-01
  61 | +3.9314e-03 | +3.9265e-03 | -5.5840e-01
 120 | +1.0149e-03 | +1.0146e-03 | -2.8492e-01
 240 | +2.5367e-04 | +2.5365e-04 | -1.4277e-01
 480 | +6.3414e-05 | +6.3413e-05 | -7.1469e-02
orders: midpoint 2.000, left edge 0.998, remainder of law 4.024
slices for 1e-6 error: 3823, error found +9.997e-07
window (nm), slices of 0.025 nm | error of ln T | predicted
0-1 | +7.6986e-05 | +7.7094e-05
1-2 | -5.3470e-05 | -5.3499e-05
2-3 | -1.7631e-04 | -1.7635e-04
3-4 | +4.1007e-04 | +4.1003e-04
4-5 | -1.7875e-04 | -1.7862e-04
5-6 | +1.7517e-04 | +1.7500e-04
largest |Re G| at 3.00 nm (grid 0.05 nm)
energy (eV) | T | error with 240 slices | predicted
1.5 | 2.3669e-04 | +2.8726e-04 | +2.8709e-04
2.9 | 5.4116e-01 | +5.0409e-05 | +5.0408e-05
3.1 | 8.2159e-01 | +1.5188e-05 | +1.5215e-05
3.3 | 7.9876e-01 | +4.9475e-05 | +4.9422e-05
neglected effects, factor on T unless stated:
image force, perfectly conducting cathode, cut off at its band edge (optical permittivity 2.1): 17.51
two-band oxide, same mass, gap 9.0 eV: 11.69
unscreened accumulation level 0.389 eV instead of 0.1 eV: 56.0
energy higher by kT at 300 K (0.0259 eV): 1.506
transverse energy kT added at fixed longitudinal energy, transverse mass 0.19: 1.176
1e12 electrons/cm2 trapped at mid-oxide (+0.0696 eV): 0.587
anode mass 0.42 instead of 0.92: 1.361
interference, max/min of T for 6-7 nm at fixed field: 1.1997
field over rough breakdown strength 12.0 MV/cm: 0.83
all assertions hold
```
